# Lifshitz Tails in Random Alloys and the Supercells Needed to See Them: test program

```python
# RESULT UNDER TEST: for a binary alloy with site energies 0 (probability 1-x)
# and W>0 (probability x), the number of states per site below E obeys
#   ln N(E) ~ -c E^(-d/2),  c = |ln(1-x)| omega_d j^d t^(d/2),  E -> 0,
# with t the hopping, omega_d the unit-ball volume, j the first zero of
# J_(d/2-1). A supercell of M sites shows such a state when M N(E) is about 1.
# K = hbar^2/(2m), s = area per site, y = local fraction of the high species.
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh
from scipy.special import expit, logit, rel_entr, gammaln, jn_zeros, jv, kve
from scipy.stats import binom

rng = np.random.default_rng(12345)
j0 = jn_zeros(0, 1)[0]


def relative_entropy(y, x):
    return rel_entr(y, x) + rel_entr(1 - y, 1 - x)


# ---- one dimension: node counting on random chains (t = 1) ----
def chain_counts(barrier, energies, x, chains=10000, length=1000):
    counts = np.zeros((len(energies), chains), dtype=int)
    pivot = None
    for site in range(length):
        v = barrier * (rng.random(chains) < x)
        diagonal = 2 + v[None, :] - energies[:, None]
        pivot = diagonal if site == 0 else diagonal - 1 / pivot
        counts += pivot < 0
    return counts


def hard_wall_ids(energy, x):
    theta = np.arccos(1 - energy / 2)
    k = np.arange(1, 40)
    return x * np.sum((1 - x) ** (np.ceil(k * np.pi / theta) - 1))


x1, length1 = 0.3, 1000
runs = np.array([14, 17, 20])
energies1 = 2 - 2 * np.cos(np.pi / (runs + 0.5))
hard = chain_counts(1e4, energies1, x1)
ids_sampled = hard.mean(axis=1) / length1
ids_formula = np.array([hard_wall_ids(e, x1) for e in energies1])
assert np.all(abs(ids_sampled / ids_formula - 1) < 0.08)
seen = (hard > 0).mean(axis=1)
seen_formula = 1 - np.exp(-length1 * ids_formula)
assert np.all(abs(seen - seen_formula) < 0.025)
soft = chain_counts(1.0, energies1, x1).mean(axis=1) / length1
needed = np.ceil(np.pi / np.arccos(1 - energies1 / 2)) - 1
assert np.all(soft > (1 - x1) ** needed / (needed + 1))


# ---- pure lattice balls against the continuum constants ----
def laplacian(side, dim, neumann=False):
    diag = np.full(side, 2.0)
    if neumann:
        diag[[0, -1]] = 1.0
    one = sp.diags([-np.ones(side - 1), diag, -np.ones(side - 1)], [-1, 0, 1])
    total = sp.csr_matrix((side**dim, side**dim))
    for axis in range(dim):
        term = sp.identity(1)
        for other in range(dim):
            term = sp.kron(term, one if other == axis else sp.identity(side))
        total = total + term
    return total.tocsr()


def ball_constant(dim, radius):
    half = int(radius) + 1
    axes = np.meshgrid(*[np.arange(-half, half + 1)] * dim, indexing="ij")
    inside = np.flatnonzero(sum(a**2 for a in axes).ravel() <= radius**2)
    h = laplacian(2 * half + 1, dim)[inside][:, inside]
    start = np.ones(len(inside))
    e = eigsh(h, k=1, which="SA", ncv=60, v0=start, tol=1e-9,
              return_eigenvectors=False)[0]
    return e * len(inside) ** (2 / dim)


ball_limit, ball_theory, disc_large = {}, {}, None
for dim, radius, omega, zero in [(2, 20, np.pi, j0),
                                 (3, 7, 4 * np.pi / 3, np.pi)]:
    small, large = ball_constant(dim, radius), ball_constant(dim, 2 * radius)
    ball_limit[dim] = 2 * large - small
    ball_theory[dim] = omega ** (2 / dim) * zero**2
    assert abs(ball_limit[dim] / ball_theory[dim] - 1) < 0.05
    if dim == 2:
        disc_large = large
square_constant = 71**2 * 4 * (1 - np.cos(np.pi / 72))
assert square_constant > disc_large

# ---- Temple bound in a Neumann box, and the Chernoff bound ----
side = 6
fractions = rng.random((1500, 1))
occupied = rng.random((1500, side**2)) < fractions
box = laplacian(side, 2, neumann=True).toarray()
matrices = np.repeat(box[None], 1500, axis=0)
index = np.arange(side**2)
matrices[:, index, index] += 1.0 * occupied
lowest = np.linalg.eigvalsh(matrices)[:, 0]
neumann_gap = 2 * (1 - np.cos(np.pi / side))
assert np.all(lowest >= neumann_gap * occupied.mean(axis=1) / 6 - 1e-12)
for sites in (20, 100, 400):
    bound = np.exp(-sites * relative_entropy(x1 / 2, x1))
    assert binom.cdf(np.floor(sites * x1 / 2), sites, x1) <= bound

# ---- localization identity for a smooth partition of unity ----
psi = rng.normal(size=80)
angle = np.pi / 2 * np.clip((np.arange(80) - 20) / 40, 0, 1)
parts = np.array([np.cos(angle), np.sin(angle)])
split = np.sum(np.diff(parts * psi, axis=1) ** 2)
error_term = np.sum(np.sum(np.diff(parts, axis=1)**2, axis=0)
                    * psi[:-1] * psi[1:])
assert abs(split - np.sum(np.diff(psi) ** 2) - error_term) < 1e-10

# ---- second-order disorder shift, tested by diagonalization (t = 1) ----
side, weak = 12, 0.1
ring = 2 * np.eye(side) - np.roll(np.eye(side), 1, 0) - np.roll(
    np.eye(side), -1, 0)
periodic = np.kron(ring, np.eye(side)) + np.kron(np.eye(side), ring)
shifts = []
for _ in range(200):
    v = weak * (rng.random(side**2) < x1)
    shifts.append(np.linalg.eigvalsh(periodic + np.diag(v))[0] - v.mean())
band = np.linalg.eigvalsh(periodic)[1:]
shift_theory = -x1 * (1 - x1) * weak**2 * np.sum(1 / band) / side**2
assert abs(np.mean(shifts) / shift_theory - 1) < 0.10

# ---- worked example: monolayer alloy, units eV and nm ----
x, W, mass, lattice = 0.3, 0.3, 0.5, 0.32
mass_high, gap_rough, spin_rough = 0.3, 2.0, 0.003
mixing_rough, growth_temperature = 0.010, 1000.0
K = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18
s = np.sqrt(3) / 2 * lattice**2
t = K / s
mean_edge = x * W
E = 0.5 * mean_edge
cost_site = -np.log(1 - x)
c = cost_site * np.pi * j0**2 * t
radius_hard = j0 * np.sqrt(K / E)
sites_hard = np.pi * radius_hard**2 / s


def radial_grid(energy, points=1500):
    kappa = np.sqrt((mean_edge - energy) / K)
    h = (j0 * np.sqrt(K / energy) + 12 / kappa) / points
    r = (np.arange(points) + 0.5) * h
    edge = np.arange(1, points) * h
    off = -K * edge / (h**2 * np.sqrt(r[:-1] * r[1:]))
    return r, h, np.full(points, 2 * K / h**2), off


def ground(diagonal, off):
    e, v = eigh_tridiagonal(diagonal, off, select="i", select_range=(0, 0))
    return e[0], v[:, 0] ** 2


def optimal_profile(energy):
    # alternate: best profile at fixed energy for psi, then new ground state
    r, h, kinetic, off = radial_grid(energy)
    ring_area = 2 * np.pi * r * h
    y = np.where(r < j0 * np.sqrt(K / energy), 0.0, x)
    for step in range(400):
        e, weight = ground(kinetic + W * y, off)
        if step > 0 and abs(e / energy - 1) < 1e-7:
            break
        field = W * s * weight / ring_area
        kinetic_mean = e - W * (y @ weight)

        def excess(mu):
            trial = expit(logit(x) - mu * field)
            return kinetic_mean + W * (trial @ weight) - energy

        high = 1 / field.max()
        while excess(high) > 0:
            high *= 2
        y = expit(logit(x) - brentq(excess, 0, high) * field)
    assert abs(e / energy - 1) < 1e-5
    return np.sum(ring_area / s * relative_entropy(y, x)), r, y


def soft_disc_radius(energy, outer_mass):
    k = np.sqrt(energy / K)
    kappa = np.sqrt((mean_edge - energy) / K * outer_mass / mass)

    def mismatch(r):
        return (k / mass * jv(1, k * r) * kve(0, kappa * r)
                - kappa / outer_mass * kve(1, kappa * r) * jv(0, k * r))
    return brentq(mismatch, 1e-3 / k, j0 / k)


depths = np.array([0.8, 0.5, 0.2, 0.05, 0.001, 0.00025])
costs, profile = [], None
for f in depths:
    value, r, y = optimal_profile(f * mean_edge)
    costs.append(value)
    disc = np.pi * soft_disc_radius(f * mean_edge, mass)**2 / s * cost_site
    assert value < disc
    if f == 0.5:
        profile = (r, y)
costs = np.array(costs)
plain = c / (depths * mean_edge)
ratios = costs / plain
assert np.all(np.diff(ratios) > 0) and 0.85 < ratios[-1] < 1
deficit_ratio = (1 - ratios[-2]) / (1 - ratios[-1])
assert 1.75 < deficit_ratio < 2.15

radius_soft = soft_disc_radius(E, mass)
r, h, kinetic, off = radial_grid(E)
energy_check = ground(kinetic + W * np.where(r < radius_soft, 0, x), off)[0]
assert abs(energy_check / E - 1) < 0.01

# random lattices drawn from the optimal profile must bind near E
side = 64
position = (np.arange(side) - (side - 1) / 2) * np.sqrt(s)
distance = np.hypot(*np.meshgrid(position, position)).ravel()
local_y = np.interp(distance, *profile)
lattice_kinetic = t * laplacian(side, 2)
levels = []
for _ in range(20):
    v = W * (rng.random(side**2) < local_y)
    levels.append(eigsh((lattice_kinetic + sp.diags(v)).tocsc(), k=1,
                        sigma=0, v0=np.ones(side**2),
                        return_eigenvectors=False)[0])
level_mean, level_spread = np.mean(levels), np.std(levels, ddof=1)
assert -0.015 < level_mean - E < 0.004

# ---- sizes of neglected effects ----
q = (np.arange(600) + 0.5) * 2 * np.pi / 600
dispersion = 2 * t * (2 - np.cos(q)[:, None] - np.cos(q)[None, :])
disorder_shift = x * (1 - x) * W**2 * np.mean(
    1 / (dispersion + mean_edge - E))
outer_mass = 1 / ((1 - x) / mass + x / mass_high)
radius_mass = soft_disc_radius(E, outer_mass)
beta_mix = mixing_rough * const.e / (const.k * growth_temperature)


def mixing_free_energy(y):
    return (y * np.log(y) + (1 - y) * np.log(1 - y)
            + beta_mix * y * (1 - y))


slope = (mixing_free_energy(x + 1e-5) - mixing_free_energy(x - 1e-5)) / 2e-5
cost_ordered = -mixing_free_energy(x) + x * slope
assert abs(cost_ordered - (cost_site - beta_mix * x**2)) < 1e-7
cell, n = 10000, round(sites_hard)
low = round((1 - x) * cell)
log_fixed = (gammaln(low + 1) - gammaln(low - n + 1)
             - gammaln(cell + 1) + gammaln(cell - n + 1))
penalty = -(log_fixed + n * cost_site)
penalty_formula = n**2 * x / (2 * (1 - x) * cell)
assert abs(penalty_formula / penalty - 1) < 0.05
thermal = const.k * 300 / const.e

print("CHAIN TEST: x = %.1f, chain length = %d sites" % (x1, length1))
for i, run in enumerate(runs):
    print("run %d sites: E/t %.5f, N sampled %.3e, formula %.3e per site"
          % (run, energies1[i], ids_sampled[i], ids_formula[i]))
    print("  cells with a state: sampled %.3f, formula %.3f (fraction)"
          % (seen[i], seen_formula[i]))
for dim in (2, 3):
    print("d=%d ball E n^(2/d)/t: from two radii %.2f, continuum %.2f"
          % (dim, ball_limit[dim], ball_theory[dim]))
print("equal-size test, E n/t: disc %.2f, square %.2f"
      % (disc_large, square_constant))
print("EXAMPLE: x = %.2f, W = %.2f eV, mass = %.2f m0, a = %.2f nm"
      % (x, W, mass, lattice))
print("K = %.5f eV nm2, site area = %.5f nm2, t = %.4f eV" % (K, s, t))
print("mean edge = %.1f meV, target E = %.1f meV above true edge"
      % (1e3 * mean_edge, 1e3 * E))
print("cost per pure site = %.4f, Lifshitz c = %.3f eV" % (cost_site, c))
print("hard-wall disc: radius %.2f nm, %.0f sites" % (radius_hard, sites_hard))
print("plain law: ln M = %.1f, log10 M = %.1f (M in sites)"
      % (c / E, c / E / np.log(10)))
print("plain law for M = %d sites: E_min = %.0f meV"
      % (cell, 1e3 * c / np.log(cell)))
print("OPTIMAL PROFILE (cost = ln M without prefactor)")
for f, cost, ratio in zip(depths, costs, ratios):
    print("E/mean edge %.5f: cost %.2f, log10 M %.2f, cost/plain %.4f"
          % (f, cost, cost / np.log(10), ratio))
print("deficit ratio when E falls fourfold = %.3f" % deficit_ratio)
for f, cost in zip(depths[:2], costs[:2]):
    print("E = %.1f meV: square supercell side without prefactor = %.3e nm"
          % (1e3 * f * mean_edge, np.sqrt(s * np.exp(cost))))
print("central B fraction in optimal profile at target = %.4f"
      % profile[1][0])
print("sampled lattices: mean level %.1f meV, spread %.1f meV"
      % (1e3 * level_mean, 1e3 * level_spread))
print("NEGLECTED EFFECTS AT TARGET E")
print("soft-wall pure disc: radius %.2f nm, cost %.1f"
      % (radius_soft, np.pi * radius_soft**2 / s * cost_site))
print("outer mass %.3f m0 (B mass %.1f m0): soft-disc cost %.1f"
      % (outer_mass, mass_high, np.pi * radius_mass**2 / s * cost_site))
print("second-order shift, square-grid band: one valley %.1f meV, two valleys %.1f meV"
      % (1e3 * disorder_shift, 2e3 * disorder_shift))
print("mixing coefficient %.0f meV at %.0f K: cost per pure site %.4f"
      % (1e3 * mixing_rough, growth_temperature, cost_ordered))
print("fixed composition, M = %d: added cost exact %.2f, formula %.2f"
      % (cell, penalty, penalty_formula))
print("nonparabolicity scale E/gap = %.1f percent (gap %.1f eV)"
      % (100 * E / gap_rough, gap_rough))
print("rough spin splitting = %.0f meV, thermal energy at 300 K = %.1f meV"
      % (1e3 * spin_rough, 1e3 * thermal))
print("all assertions hold")
```

Output:

```
CHAIN TEST: x = 0.3, chain length = 1000 sites
run 14 sites: E/t 0.04676, N sampled 2.015e-03, formula 2.049e-03 per site
  cells with a state: sampled 0.873, formula 0.871 (fraction)
run 17 sites: E/t 0.03214, N sampled 7.016e-04, formula 6.990e-04 per site
  cells with a state: sampled 0.509, formula 0.503 (fraction)
run 20 sites: E/t 0.02344, N sampled 2.338e-04, formula 2.395e-04 per site
  cells with a state: sampled 0.207, formula 0.213 (fraction)
d=2 ball E n^(2/d)/t: from two radii 18.16, continuum 18.17
d=3 ball E n^(2/d)/t: from two radii 25.76, continuum 25.65
equal-size test, E n/t: disc 17.84, square 19.19
EXAMPLE: x = 0.30, W = 0.30 eV, mass = 0.50 m0, a = 0.32 nm
K = 0.07620 eV nm2, site area = 0.08868 nm2, t = 0.8593 eV
mean edge = 90.0 meV, target E = 45.0 meV above true edge
cost per pure site = 0.3567, Lifshitz c = 5.568 eV
hard-wall disc: radius 3.13 nm, 347 sites
plain law: ln M = 123.7, log10 M = 53.7 (M in sites)
plain law for M = 10000 sites: E_min = 605 meV
OPTIMAL PROFILE (cost = ln M without prefactor)
E/mean edge 0.80000: cost 11.19, log10 M 4.86, cost/plain 0.1447
E/mean edge 0.50000: cost 42.95, log10 M 18.65, cost/plain 0.3471
E/mean edge 0.20000: cost 180.82, log10 M 78.53, cost/plain 0.5845
E/mean edge 0.05000: cost 971.48, log10 M 421.91, cost/plain 0.7851
E/mean edge 0.00100: cost 59899.90, log10 M 26014.19, cost/plain 0.9682
E/mean edge 0.00025: cost 243518.18, log10 M 105758.60, cost/plain 0.9840
deficit ratio when E falls fourfold = 1.991
E = 72.0 meV: square supercell side without prefactor = 8.019e+01 nm
E = 45.0 meV: square supercell side without prefactor = 6.319e+08 nm
central B fraction in optimal profile at target = 0.0031
sampled lattices: mean level 42.2 meV, spread 2.9 meV
NEGLECTED EFFECTS AT TARGET E
soft-wall pure disc: radius 2.10 nm, cost 55.8
outer mass 0.417 m0 (B mass 0.3 m0): soft-disc cost 60.6
second-order shift, square-grid band: one valley 11.2 meV, two valleys 22.3 meV
mixing coefficient 10 meV at 1000 K: cost per pure site 0.3462
fixed composition, M = 10000: added cost exact 2.65, formula 2.58
nonparabolicity scale E/gap = 2.2 percent (gap 2.0 eV)
rough spin splitting = 3 meV, thermal energy at 300 K = 25.9 meV
all assertions hold
```
